# PNO truncation errors and factor-1.5 extrapolation for a water dimer

## Question

I am measuring the error from truncating pair natural orbitals (PNOs) in local MP2 for a water dimer. I run thresholds $10^{-5}$, $10^{-6}$ and $10^{-7}$, and I also have the energy with every PNO kept. I then estimate the complete-PNO-space energy from two thresholds,

$$
E_{\rm CPS}=E_X+F(E_Y-E_X),\qquad F=1.5,\qquad Y=X/10 .
$$

The truncated total energies approach the full value from above, as I expected. The extrapolated ones land below it. Is my code wrong, or is the formula? What does the factor 1.5 assume, and can I trust it for the interaction energy?

## Answer

An estimate below the full value does not by itself indicate a coding error. The truncated energies obey a variational bound, but the extrapolated number is a linear combination with one negative weight and inherits no bound. Whether it helps depends on how fast the error falls from one threshold to the next.

### What is being truncated

I use atomic units in the algebra, real orbitals, a closed-shell reference and frozen oxygen 1s orbitals. Labels $i,j,k$ denote occupied orbitals and $a,b$ canonical virtual orbitals. With $K_{ij}^{ab}=(ia|jb)$, canonical MP2 is defined by

$$
(\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j)T_{ij}^{ab}=-K_{ij}^{ab},
\qquad
E=\sum_{ijab}K_{ij}^{ab}(2T_{ij}^{ab}-T_{ij}^{ba}).
$$

Now rotate the occupied orbitals to localized ones by an orthogonal matrix. The energy is unchanged, because the rotation acts on $K$ and $T$ alike. The diagonal matrix of occupied energies becomes a Fock matrix $F_{ij}$ with off-diagonal elements, so the amplitude equation becomes $R=0$ with

$$
R_{ij}=K_{ij}+\varepsilon T_{ij}+T_{ij}\varepsilon-\sum_k(F_{ik}T_{kj}+T_{ik}F_{kj})\equiv K_{ij}+(AT)_{ij}.
$$

Here $T_{ij}$ and $K_{ij}$ are matrices in the virtual space, and $\varepsilon$ is the diagonal matrix of virtual energies.

To construct the PNOs, neglect the off-diagonal $F_{ij}$ and take

$$
T_{ij}^{0,ab}=-\frac{K_{ij}^{ab}}{\varepsilon_a+\varepsilon_b-F_{ii}-F_{jj}} .
$$

For each pair $i\le j$, diagonalize

$$
D_{ij}=\tilde T\,T^{\mathsf T}+\tilde T^{\mathsf T}T,\qquad
\tilde T=\frac{4T-2T^{\mathsf T}}{1+\delta_{ij}},\qquad T=T_{ij}^0 ,
$$

and keep the eigenvectors whose occupation exceeds the threshold.

The prefactor matters when thresholds are compared between codes. To see what it means, write the canonical energy as $-\sum K(2K-K^{\mathsf T})/\Delta$, where $\Delta$ is the orbital-energy denominator, and differentiate at fixed $K$:

$$
\frac{\partial E}{\partial\varepsilon_a}
=2\sum_{ij}\sum_b T_{ij}^{ab}(2T_{ij}^{ab}-T_{ij}^{ba}).
$$

The factor 2 arises because $\varepsilon_a$ can enter through either virtual index, and the two contributions are equal after exchanging $i$ and $j$. For $i<j$, the ordered pairs $ij$ and $ji$ together give the diagonal of

$$
4TT^{\mathsf T}-2TT+4T^{\mathsf T}T-2T^{\mathsf T}T^{\mathsf T},
$$

which is $D_{ij}$ written out. For $i=j$, $T$ is symmetric and both expressions give $2T^2$. Thus $D$, built from the full amplitudes and summed over $i\le j$, has diagonal elements equal to this energy response. A finite-difference test for three virtual orbitals confirmed it. Multiplying $D$ by a constant would relabel the thresholds by that constant.

### Why the truncated total lies above the full one

Let $Q_{ij}$ contain the retained PNOs as columns. The truncated amplitudes and their equations are

$$
T_{ij}=Q_{ij}t_{ij}Q_{ij}^{\mathsf T},\qquad
Q_{ij}^{\mathsf T}R_{ij}Q_{ij}=0 .
$$

Define $\bar T_{ij}=2T_{ij}-T_{ij}^{\mathsf T}$, let $\langle X,Y\rangle$ be the sum of products of all elements, and consider

$$
J[T]=\langle\bar T,K+R\rangle=\langle\bar T,2K+AT\rangle .
$$

The operator $A$ is symmetric. It also commutes with the bar operation, because transposing the virtual indices exchanges $\varepsilon T$ and $T\varepsilon$ and leaves the occupied coupling alone. Therefore

$$
dJ=\langle d\bar T,2K+AT\rangle+\langle\bar T,A\,dT\rangle
=2\langle d\bar T,K+AT\rangle=2\langle d\bar T,R\rangle .
$$

For variations inside the retained space, $dJ=0$ is the projected equation above. At its solution $\langle\bar T,R\rangle=0$, since $\bar T$ lies in the same space, and $J$ equals the truncated energy $\langle\bar T,K\rangle$.

Let $T_*$ be the full solution, so that $AT_*=-K$, and let $\delta=T-T_*$. Then

$$
\begin{aligned}
J[T_*+\delta]
&=\langle\bar T_*+\bar\delta,\;K+A\delta\rangle\\
&=\langle\bar T_*,K\rangle+\langle\bar T_*,A\delta\rangle
+\langle\bar\delta,K\rangle+\langle\bar\delta,A\delta\rangle .
\end{aligned}
$$

By the symmetry of $A$, the second term is $\langle\bar\delta,AT_*\rangle=-\langle\bar\delta,K\rangle$, which cancels the third. The truncation error is therefore

$$
e_T\equiv E_T-E=\langle\bar\delta,A\delta\rangle .
$$

To find its sign, return to canonical occupied orbitals, where $A$ multiplies each amplitude by $\Delta_{ij}^{ab}=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j$. Split $\delta=S+N$ into parts symmetric and antisymmetric in $a,b$. Then $\bar\delta=2(S+N)-(S-N)=S+3N$. The cross terms vanish because $\Delta$ is symmetric in $a,b$, leaving

$$
e_T=\sum_{ijab}\Delta_{ij}^{ab}\left[(S_{ij}^{ab})^2+3(N_{ij}^{ab})^2\right]\ge0
$$

when all $\Delta$ are positive. The same positivity makes the stationary point a minimum of $J$. Since $D_{ij}$ does not depend on the threshold, lowering the threshold enlarges the space and cannot raise the energy.

This bound applies to each total energy. An interaction energy is a difference of totals, so the bound does not fix the sign of its error. The contribution of a selected group of pairs is not separately bounded either.

### What the factor 1.5 assumes

Subtract $E$ from the extrapolation formula and set $r=e_Y/e_X$, with $e_X\ne0$:

$$
E_{\rm CPS}-E=(1-F)e_X+Fe_Y=e_X[Fr-(F-1)] .
$$

The error vanishes for $F=1/(1-r)$, so $F=1.5$ requires $r=1/3$. If the error follows a power law $e=c\,\tau^\beta$ in the threshold $\tau$, then $r=10^{-\beta}$, and the required exponent is $\beta=\log_{10}3\approx0.477$. This is an assumption about the decay of the error; the variational principle does not supply it.

The estimate need not be perfect to be useful. It improves on $E_Y$ when $|Fr-(F-1)|<|r|$. Square both sides and factor the difference of squares:

$$
[Fr-(F-1)]^2-r^2
=(F-1)(r-1)\,[(F+1)r-(F-1)]<0 .
$$

For $F>1$ this holds between the two roots,

$$
\frac{F-1}{F+1}<r<1,
\qquad\text{so for }F=1.5:\qquad \frac15<r<1 .
$$

Because the inequality was squared, it also covers errors of either sign. A negative $r$, meaning that the error changes sign between thresholds, lies outside the interval.

Two limits show how the formula behaves:

- If $r$ approaches 1, the error hardly changes between thresholds, and extrapolation with a fixed factor such as 1.5 removes hardly any of it.
- If $Y$ lies below every PNO occupation in a finite basis, then $e_Y=0$ and $E_Y$ is already the full result. The formula nevertheless returns an error of $-e_X/2$.

So for a positive error, $r<1/3$ gives an overshoot, and $r<1/5$ gives an overshoot larger in magnitude than the error of $E_Y$, the better of the two truncated energies.

### Measurement on a water dimer

I used O–O 2.90 angstrom, O–H 0.96 angstrom and H–O–H 104.5 degrees. One donor O–H bond points at the acceptor oxygen. The acceptor's H–O–H bisector points away from the donor, at 55 degrees to the O–O line and on the side opposite the donor's free hydrogen. These are round parameters, not an optimized structure.

The occupied orbitals are Foster–Boys orbitals. All pairs are kept, there is no other domain truncation, and no correction is added for discarded PNOs. Both monomers are computed in the full dimer basis. Truncated and full energies use the same density-fitted integrals (auxiliary basis cc-pVTZ-JKFIT throughout), so $e_T$ isolates the PNO truncation. Its value still depends on that choice. With cc-pVTZ-RI for the MP2 integrals, the cc-pVTZ dimer error at $10^{-5}$ moves from 0.2576 to 0.2533 eV, and the interaction errors become 0.0338, 0.0096 and 0.0023 eV. The five decimals below serve the arithmetic only.

Errors in cc-pVTZ, in eV, relative to full-PNO MP2 in that basis:

| Threshold | Dimer | Sum of monomers | Interaction |
|---|---:|---:|---:|
| $10^{-5}$ | 0.25764 | 0.22493 | 0.03271 |
| $10^{-6}$ | 0.03822 | 0.02988 | 0.00834 |
| $10^{-7}$ | 0.00527 | 0.00299 | 0.00228 |

The last column is the dimer error minus the monomer errors. At $10^{-7}$, for example, $0.00527-0.00299=0.00228$ eV.

In cc-pVDZ the dimer errors are 0.09021, 0.01165 and 0.00179 eV, and the interaction errors are 0.02445, 0.00430 and 0.00086 eV, in the same order of thresholds.

A high recovered percentage of the total can hide a poor interaction energy. At $10^{-5}$ in cc-pVTZ, 98.2% of the dimer correlation energy is recovered. The full correlation contribution to the interaction is only $-0.03815$ eV, however, so the interaction error is 86% of its magnitude. At $10^{-7}$ it is still 6%.

### Does the extrapolation help?

Here "5/6" means thresholds $10^{-5}$ and $10^{-6}$, and "6/7" means $10^{-6}$ and $10^{-7}$. Errors are in eV.

| Basis, quantity | Pair | $r$ | Error of $E_Y$ | Error of $E_{\rm CPS}$ |
|---|---|---:|---:|---:|
| DZ, total | 5/6 | 0.129 | 0.01165 | −0.02763 |
| DZ, total | 6/7 | 0.154 | 0.00179 | −0.00314 |
| TZ, total | 5/6 | 0.148 | 0.03822 | −0.07150 |
| TZ, total | 6/7 | 0.138 | 0.00527 | −0.01121 |
| DZ, interaction | 5/6 | 0.176 | 0.00430 | −0.00577 |
| DZ, interaction | 6/7 | 0.1996 | 0.00086 | −0.00086 |
| TZ, interaction | 5/6 | 0.255 | 0.00834 | −0.00385 |
| TZ, interaction | 6/7 | 0.274 | 0.00228 | −0.00074 |

For the total energy, factor 1.5 makes matters worse in all four cases. Take the tighter pair in cc-pVTZ:

$$
-0.5(0.03822)+1.5(0.00527)=-0.0112\ {\rm eV},
$$

about twice the magnitude of the error at $10^{-7}$. The overshoot you describe is what the formula produces when $r$ is this small.

For the interaction energy the verdict depends on the basis and on where the thresholds are placed. In cc-pVDZ, the looser pair gets worse and the tighter pair sits almost on the break-even point $r=1/5$: the sign changes and the magnitude hardly does. Doubling all three thresholds in cc-pVDZ (with unfitted integrals) gives ratios 0.368 and 0.164. The looser pair then improves from 0.0092 to 0.0013 eV, and the tighter pair worsens from 0.0015 to $-0.0023$ eV. In cc-pVTZ both pairs improve. For the tighter pair, the truncated interaction energies are $-0.18019$ and $-0.18624$ eV, so

$$
E_{\rm CPS}=-0.18019+1.5(-0.18624+0.18019)\approx-0.1893\ {\rm eV}.
$$

The full MP2 interaction energy in this basis is $-0.1885$ eV, or $-0.00693$ hartree. Extrapolation reduces the error from 0.0023 to 0.0007 eV in magnitude, but changes underbinding into slight overbinding. With cc-pVTZ-RI for the MP2 integrals, the full value is $-0.1884$ eV, the ratios are 0.285 and 0.243, and the reduction is only from 0.0023 to 0.0013 eV. The looser pair, extrapolated, still has a larger error (0.0039 eV) than the plain $10^{-7}$ calculation (0.0023 eV).

### Why total and interaction energies behave differently

Divide the dimer error into pairs with both orbitals on one molecule and pairs with one orbital on each. In cc-pVTZ the intermolecular part is 0.03318, 0.00833 and 0.00218 eV, close to the interaction error at each threshold. The remaining, intramolecular part is 0.22447, 0.02989 and 0.00309 eV, which nearly cancels against the monomer errors.

The two parts decay at different rates. Their successive ratios are

$$
r_{\rm inter}=0.25,\;0.26,\qquad
r_{\rm intra}=0.13,\;0.10 .
$$

If $w$ is the intermolecular share of $e_X$, then $r_{\rm total}=w\,r_{\rm inter}+(1-w)\,r_{\rm intra}$. For the looser pair $w=0.03318/0.25764=0.129$, which gives

$$
r_{\rm total}=0.129(0.251)+0.871(0.133)=0.148 .
$$

The larger part of the total error is thus the rapidly decaying intramolecular one, although the intermolecular share grows from 13% at $10^{-5}$ to 41% at $10^{-7}$. The interaction energy retains mostly the slower intermolecular error. In cc-pVDZ the intermolecular ratios are 0.18 and 0.19 and the intramolecular ones 0.11 and 0.13. With these Foster–Boys orbitals the intermolecular error again decays more slowly, but the rates themselves depend on the basis and on the localization. The calculation does not show why the two parts differ.

### A check when the full result is unknown

You cannot compute $r$ without the reference, but three thresholds give

$$
\rho=\frac{E_7-E_6}{E_6-E_5}
=\frac{e_7-e_6}{e_6-e_5}
=r_{56}\,\frac{1-r_{67}}{1-r_{56}},
$$

where the subscripts on $E$ and $e$ label the threshold exponents. The last form follows from $e_6=r_{56}e_5$ and $e_7=r_{67}e_6$. For a single power law $r_{56}=r_{67}=\rho$, and factor 1.5 then needs $\rho=1/3$. Agreement with $1/3$ is necessary for that law but does not prove it, since two unequal ratios can combine to the same $\rho$.

In cc-pVTZ, $\rho=0.150$ for the total and $0.248$ for the interaction energy. Neither supports $r=1/3$. You can instead use the measured ratio to set $F_\rho=1/(1-\rho)$ for the tighter pair. Its remaining error is

$$
(1-F_\rho)e_6+F_\rho e_7
=\frac{e_7-\rho e_6}{1-\rho}
=e_6\,\frac{r_{67}-\rho}{1-\rho}.
$$

For the cc-pVTZ interaction energy this gives

$$
0.00834\times\frac{0.274-0.248}{1-0.248}\approx0.0003\ {\rm eV},
$$

and for the total about $-0.00055$ eV. Both are smaller in magnitude than the corresponding $10^{-7}$ errors. With cc-pVTZ-RI for the MP2 integrals the interaction remainder is $-0.0008$ eV instead, still smaller than 0.0023 eV. The remainders are small because $r_{67}$ is close to $\rho$. For $0<\rho<1$, the interval derived above with $F=F_\rho$ shows that this estimate improves on $E_7$ when $\rho/(2-\rho)<r_{67}<1$. It therefore fails if the error falls much faster in the second step than $\rho$ suggests. This happens for the same dimer in cc-pVDZ with all three thresholds doubled: the interaction remainder is $-0.0058$ eV, against 0.0015 eV without extrapolation.

### What to conclude for your calculation

First check that your truncated totals satisfy the bound and fall monotonically. If they do, an extrapolated total below the full value is compatible with a correct code. For this dimer I would not apply factor 1.5 to total MP2 energies. For the interaction energy at these thresholds it helps in cc-pVTZ but not in cc-pVDZ, where the outcome changes when the thresholds are shifted by a factor of two, so I would report the unextrapolated $10^{-7}$ value beside it.

These measurements do not decide the best factor for coupled cluster, or for a method that adds an energy correction for discarded PNOs, because the function $e_T$ is then different. Nor does PNO extrapolation remove the basis-set error or the error of MP2 itself. The density-fitting error is separate too. For the cc-pVDZ dimer correlation energy it is 0.0019 eV with cc-pVTZ-JKFIT in both Hartree–Fock and MP2, about as large as the PNO error at $10^{-7}$. It is 0.0009 eV with unfitted Hartree–Fock orbitals and an RI auxiliary basis for MP2. The values in the tables are in the numerical output below.

## Numbers as computed

```
O-O 2.90 angstrom; O-H 0.96 angstrom
H-O-H 104.5 degree; acceptor tilt 55.0 degree
factor 1.5; matching exponent 0.4771 (no unit)
[cc-pvdz] basis functions 48; dimer virtuals 38
  density-fitting difference, dimer correlation 0.001901 eV
  full-PNO dimer correlation -11.051906 eV
  interaction: HF -0.156576, correlation -0.010825 eV
  full MP2 interaction -0.167401 eV = -0.0061519 hartree
  T=1e-05: PNOs/pair 7.08; recovered 99.1837 %
    errors/eV: dimer 0.090212, donor 0.032248, acceptor 0.033512
    errors/eV: interaction 0.024453, intermolecular pairs 0.022251
  T=1e-06: PNOs/pair 11.86; recovered 99.8946 %
    errors/eV: dimer 0.011652, donor 0.003526, acceptor 0.003823
    errors/eV: interaction 0.004303, intermolecular pairs 0.004091
  T=1e-07: PNOs/pair 16.53; recovered 99.9838 %
    errors/eV: dimer 0.001791, donor 0.000422, acceptor 0.000509
    errors/eV: interaction 0.000859, intermolecular pairs 0.000792
  total: successive-change ratio 0.1255 (no unit)
    5/6: r 0.1292, ideal F 1.1483; error/eV 0.011652 -> -0.027628
    6/7: r 0.1537, ideal F 1.1816; error/eV 0.001791 -> -0.003140
  interaction: successive-change ratio 0.1709 (no unit)
    5/6: r 0.1760, ideal F 1.2135; error/eV 0.004303 -> -0.005772
    6/7: r 0.1996, ideal F 1.2493; error/eV 0.000859 -> -0.000863
[cc-pvtz] basis functions 116; dimer virtuals 106
  full-PNO dimer correlation -14.318611 eV
  interaction: HF -0.150371, correlation -0.038150 eV
  full MP2 interaction -0.188521 eV = -0.0069280 hartree
  T=1e-05: PNOs/pair 11.86; recovered 98.2007 %
    errors/eV: dimer 0.257640, donor 0.110955, acceptor 0.113974
    errors/eV: interaction 0.032711, intermolecular pairs 0.033175
  T=1e-06: PNOs/pair 21.64; recovered 99.7331 %
    errors/eV: dimer 0.038215, donor 0.014701, acceptor 0.015178
    errors/eV: interaction 0.008336, intermolecular pairs 0.008329
  T=1e-07: PNOs/pair 32.64; recovered 99.9632 %
    errors/eV: dimer 0.005268, donor 0.001286, acceptor 0.001699
    errors/eV: interaction 0.002283, intermolecular pairs 0.002180
  total: successive-change ratio 0.1501 (no unit)
    5/6: r 0.1483, ideal F 1.1742; error/eV 0.038215 -> -0.071498
    6/7: r 0.1379, ideal F 1.1599; error/eV 0.005268 -> -0.011205
  interaction: successive-change ratio 0.2483 (no unit)
    5/6: r 0.2548, ideal F 1.3420; error/eV 0.008336 -> -0.003852
    6/7: r 0.2739, ideal F 1.3772; error/eV 0.002283 -> -0.000743
```
